# Dopant concentration at a silicon–oxide interface during annealing: two derivations: a program that tests the result

```python
"""
Result under test: uniformly doped silicon (x > 0, concentration C0) below
thick, initially undoped oxide (x < 0) has, at every time t > 0 of an anneal,
the silicon-side interface concentration
    Cs = C0 / (1 + r),   r = sqrt(Dox/Dsi) / m.
Dsi, Dox: dopant diffusivities; m: equilibrium ratio Csi/Cox at the interface.
Lengths are in cm, times in s and concentrations in cm^-3 unless stated.
The numerical solver works with C/C0 and uses no error functions.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv, erfcx


def loss_ratio(d_si, d_ox, m):
    return np.sqrt(d_ox / d_si) / m


def surface_fraction(d_si, d_ox, m):
    return 1 / (1 + loss_ratio(d_si, d_ox, m))


def anneal(d_si, d_ox, m, len_si, len_ox, times, k=np.inf, absorbing=False):
    """Finite volumes in space, exact evolution in time.

    The variable u is C in silicon and m*C in oxide, so equilibrium means
    equal u. k is the interface transfer coefficient in cm/s. The outer oxide
    face is sealed, or held at zero concentration if absorbing is True.
    """
    n = 350
    edges = np.expm1(4 * np.linspace(0, 1, n + 1)) / np.expm1(4)
    h_si, h_ox = np.diff(edges) * len_si, np.diff(edges) * len_ox
    h = np.concatenate((h_ox[::-1], h_si))
    capacity = np.concatenate((np.full(n, 1 / m), np.ones(n)))
    diffusivity = np.concatenate((np.full(n, d_ox), np.full(n, d_si)))
    half_resistance = h / (2 * capacity * diffusivity)
    resistance = half_resistance[:-1] + half_resistance[1:]
    resistance[n - 1] += 1 / k
    g = 1 / resistance
    diagonal = np.zeros(2 * n)
    diagonal[:-1] += g
    diagonal[1:] += g
    if absorbing:
        diagonal[0] += 1 / half_resistance[0]
    matrix = np.diag(diagonal) - np.diag(g, 1) - np.diag(g, -1)
    root = np.sqrt(capacity * h)
    rates, modes = eigh(matrix / np.outer(root, root))
    start = np.concatenate((np.zeros(n), np.ones(n)))
    weights = modes.T @ (root * start)
    centres = (edges[:-1] + edges[1:]) / 2
    results = []
    for t in times:
        u = modes @ (np.exp(-rates * t) * weights) / root
        flux = g[n - 1] * (u[n] - u[n - 1])
        results.append({
            "surface": u[n] - flux * half_resistance[n],
            "x_si": centres * len_si, "c_si": u[n:],
            "depth_ox": centres * len_ox, "c_ox": u[:n][::-1] / m,
            "lost": np.sum(h_si * (1 - u[n:])),
            "gained": np.sum(h_ox * u[:n][::-1]) / m})
    return results


# Symbolic road: general similarity solutions and the physical conditions.
x = sp.symbols("x", real=True)
t_s, ds, do, ms, c0s = sp.symbols("t Ds Do m C0", positive=True)
a, b, e, f = sp.symbols("a b e f")
sol_si = a + b * sp.erf(x / (2 * sp.sqrt(ds * t_s)))
sol_ox = e + f * sp.erf(x / (2 * sp.sqrt(do * t_s)))
for sol, d in ((sol_si, ds), (sol_ox, do)):
    assert sp.simplify(sp.diff(sol, t_s) - d * sp.diff(sol, x, 2)) == 0
flux_match = (ds * sp.diff(sol_si, x) - do * sp.diff(sol_ox, x)).subs(x, 0)
answer = sp.solve([a + b - c0s, e - f, a - ms * e,
                   sp.simplify(flux_match * sp.sqrt(sp.pi * t_s))],
                  [a, b, e, f], dict=True)[0]
assert sp.simplify(answer[a] - c0s / (1 + sp.sqrt(do / ds) / ms)) == 0

# Numerical road: several regimes, three times, profiles and dose.
worst_surface = worst_profile = worst_dose = 0.0
for d_si, d_ox, m in ((1, 250, 20), (1, 0.01, 0.3), (1, 4, 0.5), (2, 2, 1)):
    times = (0.05, 0.25, 1.0)
    runs = anneal(d_si, d_ox, m, 14 * np.sqrt(d_si), 14 * np.sqrt(d_ox), times)
    cs = surface_fraction(d_si, d_ox, m)
    for t, run in zip(times, runs):
        profile_si = cs + (1 - cs) * erf(run["x_si"] / (2 * np.sqrt(d_si * t)))
        profile_ox = cs / m * erfc(run["depth_ox"] / (2 * np.sqrt(d_ox * t)))
        dose = 2 * (1 - cs) * np.sqrt(d_si * t / np.pi)
        worst_surface = max(worst_surface, abs(run["surface"] / cs - 1))
        worst_profile = max(worst_profile,
                            np.max(np.abs(run["c_si"] - profile_si)),
                            np.max(np.abs(run["c_ox"] - profile_ox)) * m)
        worst_dose = max(worst_dose, abs(run["lost"] / dose - 1),
                         abs(run["gained"] / dose - 1))
# Tolerances allow for the second-order spatial grid error.
assert worst_surface < 1e-3
assert worst_profile < 2e-3
assert worst_dose < 2e-3

# Worked example: round, rough parameters for a fast acceptor in oxide.
c0, d_si, d_ox, m = 1e17, 2e-13, 5e-11, 20.0
time, temp_c, oxide = 60.0, 1100.0, 2e-4
temp = const.convert_temperature(temp_c, "Celsius", "Kelvin")
r = loss_ratio(d_si, d_ox, m)
fraction = surface_fraction(d_si, d_ox, m)
cs = c0 * fraction
length_si = 2 * np.sqrt(d_si * time)
length_ox = 2 * np.sqrt(d_ox * time)
dose = 2 * (c0 - cs) * np.sqrt(d_si * time / np.pi)
example = anneal(d_si, d_ox, m, 7 * length_si, oxide, (time,))[0]
assert abs(example["surface"] / fraction - 1) < 1e-3

# Finite oxide: first reflected term, tested where it amounts to one percent.
oxide_change = 2 * r / (1 + r) * erfc(oxide / np.sqrt(d_ox * time))
z_oxide = erfcinv(0.01 * (1 + r) / (2 * r))
time_limit = (oxide / z_oxide) ** 2 / d_ox
finite_changes = []
for absorbing, sign in ((False, 1), (True, -1)):
    run = anneal(d_si, d_ox, m, 14 * np.sqrt(d_si * time_limit), oxide,
                 (time_limit,), absorbing=absorbing)[0]
    change = run["surface"] / fraction - 1
    finite_changes.append(change)
    assert abs(change - sign * 0.01) < 5e-4

# Slow transfer: excess r*erfcx(z), tested for strong and weak departures.
lag = np.sqrt(time) * (1 / np.sqrt(d_si) + m / np.sqrt(d_ox))
z_transfer = brentq(lambda z: r * erfcx(z) - 0.01, 0.01, 1e4)
k_limit = z_transfer / lag
for k in (1 / lag, 5 / lag, k_limit):
    run = anneal(d_si, d_ox, m, 7 * length_si, 7 * length_ox, (time,), k=k)[0]
    assert abs(run["surface"] / fraction - 1 - r * erfcx(k * lag)) < 1e-3

# Acceptor diffusion with D proportional to hole density, plus field drift.
n_i = 1e19


def holes(c):
    return (c + np.sqrt(c**2 + 4 * n_i**2)) / 2


def field_factor(c):
    return 1 + c / np.sqrt(c**2 + 4 * n_i**2)


for c in (0.1 * n_i, n_i, 10 * n_i):
    step = 1e-4
    slope = (np.log(holes(c * np.exp(step)))
             - np.log(holes(c * np.exp(-step)))) / (2 * step)
    assert abs(1 + slope - field_factor(c)) < 1e-6
d_rise = holes(c0) / n_i * field_factor(c0) - 1
cs_doping_change = surface_fraction(d_si * (1 + d_rise), d_ox, m) / fraction - 1

# Fixed oxide charge screened by intrinsic carriers at the anneal temperature.
fixed_charge, eps_r = 1e11, 11.7
eps = eps_r * const.epsilon_0
kt = const.k * temp
screen = np.sqrt(eps * kt / (2 * n_i * 1e6 * const.e**2))
reduced_field = const.e**2 * fixed_charge * 1e4 * screen / (eps * kt)
reduced_potential = 2 * np.arcsinh(reduced_field / 2)
mesh = np.linspace(0, 14, 200)
guess = np.vstack((1.5 * np.exp(-mesh), -1.5 * np.exp(-mesh)))
bvp = solve_bvp(lambda s, y: np.vstack((y[1], np.sinh(y[0]))),
                lambda left, right: np.array([left[1] + 2, right[0]]),
                mesh, guess, tol=1e-6)
assert bvp.success
assert abs(bvp.sol(0)[0] - 2 * np.arcsinh(1)) < 1e-4

# Residual oxidation: dopant in consumed silicon relative to the lost dose.
growth_nm, oxide_formula_density, silicon_density = 1.0, 2.2e22, 5.0e22
consumed_nm = growth_nm * oxide_formula_density / silicon_density
oxidation_share = consumed_nm * 1e-7 * cs / dose

# Temperature error acting on Dox/Dsi, with m held fixed.
energy_gap, temp_error = 1.0, 10.0
ratio_factor = np.exp(energy_gap * const.e / const.k
                      * (1 / temp - 1 / (temp + temp_error)))
cs_temp_change = surface_fraction(d_si, d_ox * ratio_factor, m) / fraction - 1

print("TESTS")
print(f"largest relative error, surface value: {worst_surface:.1e}")
print(f"largest profile error, u/C0 (u=C or m*C): {worst_profile:.1e}")
print(f"largest relative error, dose: {worst_dose:.1e}")
print("EXAMPLE INPUTS (round, rough)")
print(f"initial silicon concentration C0: {c0:.1e} cm^-3")
print(f"silicon diffusivity Dsi: {d_si:.1e} cm2/s")
print(f"oxide diffusivity Dox: {d_ox:.1e} cm2/s")
print(f"equilibrium ratio m: {m:.0f}")
print(f"temperature: {temp_c:.0f} C; time: {time:.0f} s")
print(f"oxide thickness: {oxide * 1e7:.0f} nm")
print("EXAMPLE RESULTS")
print(f"Dox/Dsi: {d_ox / d_si:.1f}")
print(f"sqrt(Dox/Dsi): {np.sqrt(d_ox / d_si):.3f}")
print(f"loss ratio r: {r:.4f}")
print(f"Cs/C0, formula: {fraction:.4f}")
print(f"Cs/C0, finite-volume solution: {example['surface']:.4f}")
print(f"silicon-side concentration Cs: {cs:.3e} cm^-3")
print(f"oxide-side concentration Cs/m: {cs / m:.3e} cm^-3")
print(f"2 sqrt(Dsi t): {length_si * 1e7:.1f} nm")
print(f"2 sqrt(Dox t): {length_ox * 1e7:.0f} nm")
print(f"dose lost from silicon: {dose:.3e} cm^-2")
print(f"Cs/C0 if diffusivities were equal: {surface_fraction(1, 1, m):.4f}")
print(f"Cs/C0 for m halved: {surface_fraction(d_si, d_ox, m / 2):.4f}")
print(f"Cs/C0 for m doubled: {surface_fraction(d_si, d_ox, m * 2):.4f}")
print("NEGLECTED EFFECTS")
print(f"finite oxide, relative size of change in Cs: {oxide_change:.1e}")
print(f"time for a 1 % finite-oxide change: {time_limit:.0f} s")
print(f"solver at that time, sealed face: {100 * finite_changes[0]:+.2f} %")
print(f"solver at that time, absorbing face: {100 * finite_changes[1]:+.2f} %")
print(f"transfer coefficient for 1 % excess: {k_limit:.2e} cm/s")
print(f"assumed intrinsic carrier density: {n_i:.1e} cm^-3")
print(f"rise of effective Dsi at C0: {100 * d_rise:.2f} %")
print(f"Cs change if all Dsi rose so: {100 * cs_doping_change:+.2f} %")
print(f"assumed fixed oxide charge: {fixed_charge:.1e} cm^-2")
print(f"assumed relative permittivity of silicon: {eps_r:.1f}")
print(f"screening length: {screen * 1e9:.2f} nm")
print(f"surface potential: {reduced_potential * kt / const.e * 1e3:.2f} mV")
print(f"surface potential energy / kT: {100 * reduced_potential:.2f} %")
print(f"assumed residual oxide growth: {growth_nm:.1f} nm")
print(f"silicon consumed: {consumed_nm:.2f} nm")
print(f"its dopant / diffusive dose lost: {100 * oxidation_share:.2f} %")
print(f"assumed activation energy, Dox minus Dsi: {energy_gap:.1f} eV")
print(f"assumed temperature error: +{temp_error:.0f} K")
print(f"resulting Cs change at fixed m: {100 * cs_temp_change:+.2f} %")
print("no test failed")
```

Running it gives:

```
TESTS
largest relative error, surface value: 4.5e-13
largest profile error, u/C0 (u=C or m*C): 9.7e-06
largest relative error, dose: 3.6e-05
EXAMPLE INPUTS (round, rough)
initial silicon concentration C0: 1.0e+17 cm^-3
silicon diffusivity Dsi: 2.0e-13 cm2/s
oxide diffusivity Dox: 5.0e-11 cm2/s
equilibrium ratio m: 20
temperature: 1100 C; time: 60 s
oxide thickness: 2000 nm
EXAMPLE RESULTS
Dox/Dsi: 250.0
sqrt(Dox/Dsi): 15.811
loss ratio r: 0.7906
Cs/C0, formula: 0.5585
Cs/C0, finite-volume solution: 0.5585
silicon-side concentration Cs: 5.585e+16 cm^-3
oxide-side concentration Cs/m: 2.792e+15 cm^-3
2 sqrt(Dsi t): 69.3 nm
2 sqrt(Dox t): 1095 nm
dose lost from silicon: 1.726e+11 cm^-2
Cs/C0 if diffusivities were equal: 0.9524
Cs/C0 for m halved: 0.3874
Cs/C0 for m doubled: 0.7167
NEGLECTED EFFECTS
finite oxide, relative size of change in Cs: 2.1e-07
time for a 1 % finite-oxide change: 249 s
solver at that time, sealed face: +1.00 %
solver at that time, absorbing face: -1.00 %
transfer coefficient for 1 % excess: 1.14e-06 cm/s
assumed intrinsic carrier density: 1.0e+19 cm^-3
rise of effective Dsi at C0: 1.00 %
Cs change if all Dsi rose so: +0.22 %
assumed fixed oxide charge: 1.0e+11 cm^-2
assumed relative permittivity of silicon: 11.7
screening length: 1.96 nm
surface potential: 3.02 mV
surface potential energy / kT: 2.56 %
assumed residual oxide growth: 1.0 nm
silicon consumed: 0.44 nm
its dopant / diffusive dose lost: 1.42 %
assumed activation energy, Dox minus Dsi: 1.0 eV
assumed temperature error: +10 K
resulting Cs change at fixed m: -1.35 %
no test failed
```
